**Two-dimensional Bruggeman sheet with 60 percent conducting area**

The program tests the result `s = (2f − 1) s1`, where `f` is the conducting area fraction, `s1` the sheet conductivity of the conducting phase and `s` that of the whole sheet; the other phase has conductivity `s2`, which tends to zero. It asserts that direct root finding agrees with this result, with the quadratic formula for `s2 > 0`, and with the slopes for changes in area and leakage. A radial finite-volume solution confirms the fields in the embedded discs, and a network solution confirms the voltage factor of a single altered bond. For `f = 0.60` the output gives `s/s1 = 0.2000`. Random bond networks of 100 × 100 nodes give 0.177 ± 0.003, which is inside the asserted band of 0.05 around the Bruggeman value but clearly below it. An array of round holes gives 0.42 and random sheets of 40 × 40 square tiles give a mean of about 0.05, so area fraction alone does not fix the conductivity. For the example channel, the sheet conductivity falls from 160 to 32 µS, and the program also prints rough estimates for leakage, tunnelling, weak localisation, device scatter and contact resistance. The estimates for leakage and device scatter rest on the Bruggeman equation; both effects can be much larger in other geometries, such as the random tiles.

## Verification by program

```python
# Result under test: the symmetric 2D Bruggeman equation
#   f (s1-s)/(s1+s) + (1-f) (s2-s)/(s2+s) = 0
# has the conducting solution s = (2f-1) s1 when s2 -> 0+, f > 1/2.
# f: conducting area fraction; s1, s2: sheet conductivities of the
# conducting and poor phases; s: sheet conductivity of the whole sheet.
# Reduced conductivities are in units of s1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)
f = 0.60
LEAK = 1e-7   # keeps isolated clusters solvable; negligible current


def balance(s, frac, s2):
    return frac * (1 - s) / (1 + s) + (1 - frac) * (s2 - s) / (s2 + s)


def root(frac, s2):
    return brentq(balance, max(s2, 1e-12), 1.0, args=(frac, s2),
                  xtol=1e-14, rtol=1e-13)


def quadratic_root(frac, s2):
    b = (2 * frac - 1) * (1 - s2)
    return (b + np.sqrt(b * b + 4 * s2)) / 2


def disc_field(inside, outside):
    """Field in a unit disc per distant field; radial finite volumes in
    t = ln r for the cos(theta) part of the potential."""
    h, n = 0.01, 1100
    t = -6 + h * (np.arange(n) + 0.5)
    s = np.where(t < 0, inside, outside)
    face = np.empty(n + 1)
    face[1:-1] = 2 * s[1:] * s[:-1] / (s[1:] + s[:-1]) / h
    face[0], face[-1] = 2 * s[0] / h, 2 * s[-1] / h
    band = np.zeros((3, n))
    band[0, 1:] = -face[1:-1]
    band[1] = face[1:] + face[:-1] + h * s
    band[2, :-1] = -face[1:-1]
    rhs = np.zeros(n)
    rhs[-1] = face[-1] * np.exp(5.0)
    phi = solve_banded((1, 1), band, rhs)
    return phi[550] / np.exp(t[550])


def solve_network(gx, gy):
    """Left electrode at 1, right at 0, periodic vertically.
    Returns total current and node potentials."""
    rows, cols = gy.shape
    idx = np.arange(rows * cols).reshape(rows, cols)
    diag = gx[:, :-1] + gx[:, 1:] + gy + np.roll(gy, 1, axis=0)
    a = np.concatenate([idx[:, :-1].ravel(), idx.ravel()])
    b = np.concatenate([idx[:, 1:].ravel(),
                        np.roll(idx, -1, axis=0).ravel()])
    g = np.concatenate([gx[:, 1:-1].ravel(), gy.ravel()])
    i = np.concatenate([idx.ravel(), a, b])
    j = np.concatenate([idx.ravel(), b, a])
    v = np.concatenate([diag.ravel(), -g, -g])
    matrix = coo_matrix((v, (i, j)), shape=(idx.size, idx.size)).tocsc()
    rhs = np.zeros((rows, cols))
    rhs[:, 0] = gx[:, 0]
    pot = spsolve(matrix, rhs.ravel(), permc_spec="MMD_AT_PLUS_A")
    pot = pot.reshape(rows, cols)
    return np.sum(gx[:, 0] * (1 - pot[:, 0])), pot


def sheet_from_cells(s):
    """Effective conductivity of a square map of local conductivities."""
    rows, cols = s.shape
    gx = np.empty((rows, cols + 1))
    gx[:, 1:-1] = 2 * s[:, 1:] * s[:, :-1] / (s[:, 1:] + s[:, :-1])
    gx[:, 0], gx[:, -1] = 2 * s[:, 0], 2 * s[:, -1]
    down = np.roll(s, -1, axis=0)
    gy = 2 * s * down / (s + down)
    return solve_network(gx, gy)[0] * cols / rows


# Bruggeman root, its limit, threshold and sensitivities
s_eff = root(f, 0.0)
assert abs(s_eff - 0.2) < 1e-10
for frac in (0.55, 0.7, 0.9):
    assert abs(root(frac, 0.0) - (2 * frac - 1)) < 1e-10
for frac in (0.3, 0.5, 0.6, 0.8):
    for s2 in (1e-4, 0.02, 0.4):
        assert abs(root(frac, s2) - quadratic_root(frac, s2)) < 1e-9
assert abs(root(f, 1e-8) - s_eff) < 1e-6
assert np.all(balance(np.logspace(-9, 0, 200), 0.4, 0.0) < 0)
assert root(0.4, 1e-8) < 1e-6
leak_slope = (root(f, 1e-6) - s_eff) / 1e-6
assert abs(leak_slope - (1 / (2 * f - 1) - (2 * f - 1))) < 1e-2
area_slope = (root(f + 1e-4, 0.0) - root(f - 1e-4, 0.0)) / 2e-4
assert abs(area_slope - 2) < 1e-6

# Field inside a disc embedded in the effective medium
field_cond = disc_field(1.0, s_eff)
field_ins = disc_field(1e-7, s_eff)
assert abs(field_cond - 2 * s_eff / (s_eff + 1)) < 5e-3
assert abs(field_ins - 2) < 2e-2
mean_field = f * field_cond + (1 - f) * field_ins
mean_current = f * field_cond
assert abs(mean_field - 1) < 1e-2
assert abs(mean_current - s_eff) < 5e-3

# One altered bond in a uniform square network
bond_factor = []
for g_bond in (1.0, 0.0):
    gx = np.full((61, 61), s_eff)
    gy = np.full((61, 60), s_eff)
    gx[30, 30] = g_bond
    pot = solve_network(gx, gy)[1]
    bond_factor.append((pot[30, 29] - pot[30, 30]) * 61)
    # images of the altered bond give an error of order 1/61**2
    expected = 2 * s_eff / (s_eff + g_bond)
    assert abs(bond_factor[-1] / expected - 1) < 0.01

# Random bond network: tests the approximation itself
size, samples = 100, 24
bond_values = []
for _ in range(samples):
    gx = np.where(rng.random((size, size + 1)) < f, 1.0, LEAK)
    gy = np.where(rng.random((size, size)) < f, 1.0, LEAK)
    bond_values.append(solve_network(gx, gy)[0] * (size + 1) / size)
bond_mean = np.mean(bond_values)
bond_std = np.std(bond_values, ddof=1)
bond_err = bond_std / np.sqrt(samples)
# an approximation, so agreement is asked only to a quarter
assert abs(bond_mean - s_eff) < 0.05
bond_area_std = 2 * np.sqrt(f * (1 - f) / (2 * size**2 + size))
assert 0.7 < bond_std / bond_area_std < 5

# Other geometries with the same area fractions
m = 140
x = (np.arange(m) + 0.5) / m - 0.5
r2 = x[:, None]**2 + x[None, :]**2
hole_map = np.where(r2 < (1 - f) / np.pi, LEAK, 1.0)
hole_value = sheet_from_cells(hole_map)
hole_formula = f / (2 - f)
assert abs(hole_value - hole_formula) < 0.02   # stepped rim, square array
tiles, tile_values = 40, []
for _ in range(10):
    flat = np.full(tiles**2, LEAK)
    flat[:round(f * tiles**2)] = 1.0
    tile_map = rng.permutation(flat).reshape(tiles, tiles)
    tile_values.append(sheet_from_cells(np.kron(tile_map, np.ones((4, 4)))))
tile_mean = np.mean(tile_values)
assert tile_mean < s_eff / 2 < s_eff < hole_value

# Worked example: rough round values for an atomically thin channel
e, hbar, planck = const.e, const.hbar, const.h
density_cm2, mobility_cm2, mass_ratio, degeneracy = 1e13, 100.0, 0.5, 4
temperature, edge_eV = 300.0, 0.15
patch_nm, channel_um, bias_mV = 50.0, 5.0, 50.0
phase_nm, contact_kohm_um = 10.0, 1.0
density, mobility = density_cm2 * 1e4, mobility_cm2 * 1e-4
mass = mass_ratio * const.m_e
kT = const.k * temperature
s1 = e * density * mobility
s_sheet = s_eff * s1
current = s_sheet * bias_mV * 1e-3

# Partial degeneracy and the path of the current-carrying electrons
dos = degeneracy * mass / (2 * np.pi * hbar**2)
fermi = density / dos
eta = np.log(np.expm1(fermi / kT))
occupied = quad(lambda u: 1 / (1 + np.exp(u - eta)), 0, 60)[0]
assert abs(dos * kT * occupied / density - 1) < 1e-7


def weight(u):
    return 1 / (4 * np.cosh((u - eta) / 2)**2)


energy = kT * (quad(lambda u: u * u * weight(u), 0, 60)[0]
               / quad(lambda u: u * weight(u), 0, 60)[0])
path_nm = np.sqrt(2 * mass * energy) * mobility / e * 1e9

# Sizes of neglected effects
edge = edge_eV * e
leak_ratio = np.log1p(np.exp(-edge / kT)) / occupied
s_leaky = root(f, leak_ratio)
leak_change = 100 * (s_leaky / s_eff - 1)
tunnel_nm = hbar / (2 * np.sqrt(2 * mass * edge)) * 1e9
tunnel_log10 = -patch_nm / tunnel_nm / np.log(10)
weak_loc = 2 * e**2 / (np.pi * planck) * np.log(phase_nm / path_nm)
patches = (channel_um * 1e3 / patch_nm)**2
area_std = np.sqrt(f * (1 - f) / patches)
device_scatter = 100 * area_slope * area_std / s_eff
contact_kohm = 2 * contact_kohm_um / channel_um
sheet_kohm = 1e-3 / s_sheet
patch_mV = bias_mV * patch_nm / (channel_um * 1e3)
field_MVcm = bias_mV * 1e-3 / (channel_um * 1e-4) * 1e-6
assert path_nm < patch_nm and 0 < weak_loc < s1
assert patch_mV < 0.1 * kT / e * 1e3

print(f"conducting area fraction: {f:.2f}")
print(f"Bruggeman s/s1: {s_eff:.6f}")
print(f"disc field, conducting, per E0: {field_cond:.4f}")
print(f"disc field, insulating, per E0: {field_ins:.4f}")
print(f"area-mean field per E0: {mean_field:.4f}")
print(f"area-mean current per s1 E0: {mean_current:.4f}")
print(f"slope d(s/s1)/df: {area_slope:.3f}")
print(f"slope ds/ds2 at s2=0: {leak_slope:.3f}")
print(f"altered bond factor, g=1: {bond_factor[0]:.4f}")
print(f"altered bond factor, g=0: {bond_factor[1]:.4f}")
print(f"bond network s/s1: {bond_mean:.4f} +/- {bond_err:.4f}")
print(f"bond network sample scatter: {bond_std:.4f}")
print(f"scatter from bond fraction alone: {bond_area_std:.4f}")
print(f"round hole array s/s1: {hole_value:.4f}")
print(f"separate-hole formula s/s1: {hole_formula:.4f}")
print(f"random tiles, 40 x 40, s/s1: {tile_mean:.4f}")
print(f"carrier density: {density_cm2:.1e} cm^-2")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"spin-valley degeneracy: {degeneracy}")
print(f"temperature: {temperature:.0f} K")
print(f"patch size: {patch_nm:.0f} nm")
print(f"channel length and width: {channel_um:.0f} um")
print(f"drain bias: {bias_mV:.0f} mV")
print(f"conducting-phase conductivity: {s1*1e6:.2f} uS")
print(f"whole-sheet conductivity: {s_sheet*1e6:.2f} uS")
print(f"conducting-phase resistance: {1e-3/s1:.2f} kohm/sq")
print(f"whole-sheet resistance: {sheet_kohm:.2f} kohm/sq")
print(f"channel current: {current*1e6:.3f} uA")
print(f"zero-temperature Fermi energy: {fermi/e*1e3:.1f} meV")
print(f"thermal energy: {kT/e*1e3:.1f} meV")
print(f"current-weighted energy: {energy/e*1e3:.1f} meV")
print(f"mean free path: {path_nm:.2f} nm")
print(f"path / patch size: {path_nm/patch_nm:.3f}")
print(f"poor-patch band edge: {edge_eV:.2f} eV")
print(f"leak ratio s2/s1: {leak_ratio:.5f}")
print(f"Bruggeman s/s1 with leak: {s_leaky:.4f}")
print(f"Bruggeman rise of s from leak: {leak_change:.1f} percent")
print(f"tunnelling decay length: {tunnel_nm:.3f} nm")
print(f"log10 tunnelling at chemical potential: {tunnel_log10:.1f}")
print(f"phase length: {phase_nm:.0f} nm")
print(f"weak-localisation drop of s1: {weak_loc*1e6:.1f} uS")
print(f"same drop relative to s1: {100*weak_loc/s1:.1f} percent")
print(f"patches in channel: {patches:.0f}")
print(f"area-fraction scatter: {area_std:.4f}")
print(f"resulting Bruggeman scatter of s: {device_scatter:.1f} percent")
print(f"contact resistance each: {contact_kohm_um:.1f} kohm um")
print(f"two contacts in series: {contact_kohm:.2f} kohm")
print(f"contacts / sheet: {100*contact_kohm/sheet_kohm:.1f} percent")
print(f"mean field: {field_MVcm:.1e} MV/cm")
print(f"voltage per patch: {patch_mV:.2f} mV")
print("finished without a failed check")
```

Output:

```
conducting area fraction: 0.60
Bruggeman s/s1: 0.200000
disc field, conducting, per E0: 0.3333
disc field, insulating, per E0: 1.9999
area-mean field per E0: 1.0000
area-mean current per s1 E0: 0.2000
slope d(s/s1)/df: 2.000
slope ds/ds2 at s2=0: 4.800
altered bond factor, g=1: 0.3334
altered bond factor, g=0: 1.9995
bond network s/s1: 0.1772 +/- 0.0027
bond network sample scatter: 0.0134
scatter from bond fraction alone: 0.0069
round hole array s/s1: 0.4206
separate-hole formula s/s1: 0.4286
random tiles, 40 x 40, s/s1: 0.0520
carrier density: 1.0e+13 cm^-2
mobility: 100 cm2/Vs
effective mass: 0.50 electron masses
spin-valley degeneracy: 4
temperature: 300 K
patch size: 50 nm
channel length and width: 5 um
drain bias: 50 mV
conducting-phase conductivity: 160.22 uS
whole-sheet conductivity: 32.04 uS
conducting-phase resistance: 6.24 kohm/sq
whole-sheet resistance: 31.21 kohm/sq
channel current: 1.602 uA
zero-temperature Fermi energy: 23.9 meV
thermal energy: 25.9 meV
current-weighted energy: 64.9 meV
mean free path: 6.07 nm
path / patch size: 0.121
poor-patch band edge: 0.15 eV
leak ratio s2/s1: 0.00326
Bruggeman s/s1 with leak: 0.2145
Bruggeman rise of s from leak: 7.3 percent
tunnelling decay length: 0.356 nm
log10 tunnelling at chemical potential: -60.9
phase length: 10 nm
weak-localisation drop of s1: 12.3 uS
same drop relative to s1: 7.7 percent
patches in channel: 10000
area-fraction scatter: 0.0049
resulting Bruggeman scatter of s: 4.9 percent
contact resistance each: 1.0 kohm um
two contacts in series: 0.40 kohm
contacts / sheet: 1.3 percent
mean field: 1.0e-04 MV/cm
voltage per patch: 0.50 mV
finished without a failed check
```
